# Total electron-wind force on two nearby impurities in jellium: a program that tests the result

```python
"""Orientation-averaged wind force on two identical impurities in jellium.
Result under test, in lowest Born approximation at fixed electron drift:
    F(R)/F1 = 2 * (1 + <sin(qR)/(qR)>),
where <...> has weight q^3 |v(q)|^2 on 0 < q < 2 kF.
R: separation; F1: force on one impurity; v(q): screened potential;
kF: Fermi wavenumber; q: momentum transfer divided by hbar.
Internal calculations use hbar = electron mass = kF = 1.
The example uses Thomas-Fermi screening and rough copper-line conditions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

# Rough operating regime and a chosen weak model impurity.
density_nm3 = 85.0
temperature = 373.0
resistivity_uohm_cm = 2.2
current_MA_cm2 = 1.0
neighbour_nm = 0.26
charge = 0.3

hbar, mass, e = const.hbar, const.m_e, const.e
density = density_nm3 * 1e27
resistivity = resistivity_uohm_cm * 1e-8
current = current_MA_cm2 * 1e10
kF = (3 * np.pi**2 * density)**(1 / 3)
kF_nm = kF * 1e-9
fermi_energy = (hbar * kF)**2 / (2 * mass)
bohr = const.physical_constants["Bohr radius"][0]
kappa2 = 4 / (np.pi * bohr * kF)       # squared screening wavenumber / kF^2
kappa = np.sqrt(kappa2)
coupling_per_charge = 2 / (bohr * kF)
coupling = charge * coupling_per_charge
a_neighbour = kF_nm * neighbour_nm

nodes, weights = np.polynomial.legendre.leggauss(400)
q = nodes + 1
raw_weight = weights * q**3 / (q**2 + kappa2)**2
transport_integral = raw_weight.sum()
q_weight = raw_weight / transport_integral


def sinc(x):
    return np.sinc(np.asarray(x) / np.pi)


def force_ratio(a, weight=q_weight):
    """Averaged pair force / F1, with a = kF R."""
    return 2 * (1 + sinc(np.multiply.outer(a, q)) @ weight)


def sphere_grid(n_polar, n_azimuth):
    mu, w = np.polynomial.legendre.leggauss(n_polar)
    phi = 2 * np.pi * np.arange(n_azimuth) / n_azimuth
    m, p = np.meshgrid(mu, phi, indexing="ij")
    s = np.sqrt(1 - m**2)
    directions = np.stack((s * np.cos(p), s * np.sin(p), m), axis=-1)
    return directions.reshape(-1, 3), np.repeat(w, n_azimuth) * 2*np.pi/n_azimuth


# Explicit golden-rule sum over incoming and outgoing directions.
directions, angular_weight = sphere_grid(16, 32)
cos_angle = directions @ directions.T
potential_sq = (2 * np.pi * coupling)**2 / (2*(1-cos_angle) + kappa2)**2
pair_weight = angular_weight[:, None] * angular_weight[None, :]
kz = directions[:, 2]
kernel_z = pair_weight * potential_sq * kz[:, None] * (kz[:, None]-kz[None, :])
single_sum = kernel_z.sum()


def direct_pair_ratio(pair_directions, component=2):
    k_component = directions[:, component]
    kernel = pair_weight * potential_sq * kz[:, None]
    kernel = kernel * (k_component[:, None] - k_component[None, :])
    phases = np.exp(1j * a_neighbour * directions @ pair_directions.T)
    interference = np.sum(phases * (kernel @ phases.conj()), axis=0).real
    return (2 * kernel.sum() + 2 * interference) / single_sum


orientations, orientation_weight = sphere_grid(8, 16)
direct_average = direct_pair_ratio(orientations) @ orientation_weight / (4*np.pi)
neighbour_ratio = float(force_ratio(a_neighbour))
assert abs(direct_average - neighbour_ratio) < 1e-6

z = q * a_neighbour
j0, j2 = spherical_jn(0, z), spherical_jn(2, z)
parallel_ratio = 2 * (1 + q_weight @ (j0 - 2*j2))
perpendicular_ratio = 2 * (1 + q_weight @ (j0 + j2))
direct_axes = direct_pair_ratio(np.eye(3))
assert np.allclose(direct_axes,
                   [perpendicular_ratio, perpendicular_ratio, parallel_ratio],
                   atol=1e-6)
tilted = np.array([[1, 0, 1]]) / np.sqrt(2)
transverse_ratio = direct_pair_ratio(tilted, component=0)[0]
assert abs(transverse_ratio - (parallel_ratio-perpendicular_ratio)/2) < 1e-6

# Absolute force from a thermal shifted distribution, including exclusion.
sigma_born = np.pi * coupling**2 * transport_integral
thermal_unit = const.k * temperature / (2 * fermi_energy)
drift_test = 0.2 * thermal_unit
shells = 1 + thermal_unit * np.arange(-20, 20.01, 0.5)
dk = shells[1] - shells[0]
thermal_single = thermal_pair = 0.0
for k in shells:
    energy = (k**2 + drift_test**2 - 2*k*drift_test*kz) / 2
    occupied = 1 / (np.exp((energy - 0.5) / thermal_unit) + 1)
    v2 = (2*np.pi*coupling)**2 / (2*k**2*(1-cos_angle) + kappa2)**2
    integrand = pair_weight * v2 * (kz[:, None]-kz[None, :])
    integrand *= occupied[:, None] * (1 - occupied[None, :])
    factor = 4*np.pi/(2*np.pi)**6 * k**4 * dk
    thermal_single += factor * integrand.sum()
    structure = np.full_like(cos_angle, 2.0)
    for axis in range(3):
        component = directions[:, axis]
        difference = component[:, None] - component[None, :]
        structure += 2/3 * np.cos(k * a_neighbour * difference)
    thermal_pair += factor * np.sum(integrand * structure)
single_formula = sigma_born * drift_test / (3*np.pi**2)
# Tolerance allows for physical thermal corrections of order (kT/EF)^2.
assert abs(thermal_single / single_formula - 1) < 2e-3
thermal_ratio = thermal_pair / thermal_single
assert abs(thermal_ratio / neighbour_ratio - 1) < 2e-3


def phase_shifts(strength):
    """Solve the radial equation for -strength exp(-kappa r)/r."""
    ell = np.arange(12)
    start, end = 1e-4, 16.0
    slope = -strength / (2*(ell+1))
    initial = np.concatenate((1 + slope*start, slope))

    def radial(r, values):
        w, dw = values[:12], values[12:]
        potential = -strength * np.exp(-kappa*r) / r
        return np.concatenate((dw, -2*(ell+1)*dw/r + (potential-1)*w))

    solution = solve_ivp(radial, (start, end), initial, method="DOP853",
                         rtol=1e-9, atol=1e-13)
    assert solution.success
    w, dw = solution.y[:12, -1], solution.y[12:, -1]
    u, du = w, dw + (ell+1)*w/end       # common radial power cancels
    j, y = spherical_jn(ell, end), spherical_yn(ell, end)
    jhat, yhat = end*j, end*y
    djhat = j + end*spherical_jn(ell, end, derivative=True)
    dyhat = y + end*spherical_yn(ell, end, derivative=True)
    return np.arctan((u*djhat-du*jhat) / (u*dyhat-du*yhat))


def transport_section(delta):
    ell = np.arange(len(delta)-1)
    return 4*np.pi*np.sum((ell+1)*np.sin(delta[:-1]-delta[1:])**2)


# Opposite signs remove the leading correction to the Born cross-section.
weak = 0.02 * coupling_per_charge
weak_sigma = np.mean([transport_section(phase_shifts(s*weak)) for s in (-1, 1)])
double_sigma = np.mean([transport_section(phase_shifts(2*s*weak)) for s in (-1, 1)])
weak_born = np.pi * weak**2 * transport_integral
assert abs(weak_sigma / weak_born - 1) < 5e-3
assert abs(double_sigma / weak_sigma - 4) < 0.03
delta_single = phase_shifts(coupling)
sigma_wave = transport_section(delta_single)
merged_wave_ratio = transport_section(phase_shifts(2*coupling)) / sigma_wave
total_section = 4*np.pi*np.sum((2*np.arange(12)+1)*np.sin(delta_single)**2)
rescattering = np.sqrt(total_section/(4*np.pi)) / a_neighbour

# Limits, contact formula, guaranteed rise, and universal bounds.
a_small = 0.03
mean_q2 = q_weight @ q**2
assert abs((4-force_ratio(a_small))/a_small**2 - mean_q2/3) < 1e-3
a_large = 40*np.pi
asymptotic = -4*np.cos(2*a_large)/((4+kappa2)**2*a_large**2*transport_integral)
assert abs((force_ratio(a_large)/2-1)/asymptotic - 1) < 0.02
x = 2*a_neighbour
contact = 4*((2-x*x)*np.cos(x)+2*x*np.sin(x)-2)/x**4
contact_numeric = quad(lambda t: 4*t**3*float(sinc(x*t)), 0, 1)[0]
assert abs(contact-contact_numeric) < 1e-9
x_min = brentq(lambda t: t*np.cos(t)-np.sin(t), 4, 5)
lower_bound = 2*(1+np.sin(x_min)/x_min)
a_grid = np.linspace(0, 12, 6001)
ratio_grid = force_ratio(a_grid)
assert np.all(np.diff(ratio_grid[a_grid <= x_min/2]) < 0)
assert lower_bound < ratio_grid.min() < 2
assert ratio_grid.max() <= 4 + 1e-10
crossing_index = np.flatnonzero(ratio_grid < 2)[0]
a_cross = brentq(lambda a: float(force_ratio(a))-2,
                 a_grid[crossing_index-1], a_grid[crossing_index])
a_three = brentq(lambda a: float(force_ratio(a))-3, 0.01, a_cross)
minimum_index = np.argmin(ratio_grid)


# Static Lindhard screening, checked from its one-dimensional integral.
def lindhard(wave):
    y = wave/2
    return 0.5 + (1-y*y)/(4*y)*np.log(np.abs((1+y)/(1-y)))


lindhard_numeric = quad(lambda k: k*np.log(abs((2*k+1)/(2*k-1))),
                        0, 1, points=[0.5])[0]
assert abs(lindhard_numeric-lindhard(1.0)) < 1e-7
lindhard_weight = weights*q**3/(q*q+kappa2*lindhard(q))**2
lindhard_integral = lindhard_weight.sum()
lindhard_ratio = float(force_ratio(a_neighbour, lindhard_weight/lindhard_integral))

sigma_si = sigma_born/kF**2
single_force = hbar*kF*sigma_si*current/e
force_eV_nm = single_force/e*1e-9
mean_free_path_nm = hbar*kF/(density*e**2*resistivity)*1e9
field_force_eV_nm = charge*resistivity*current*1e-9

print(f"Electron density (rough input): {density_nm3:.0f} nm^-3")
print(f"Temperature (rough input): {temperature:.0f} K")
print(f"Resistivity (rough input): {resistivity_uohm_cm:.1f} uohm cm")
print(f"Current density (input): {current_MA_cm2:.1f} MA/cm2")
print(f"Neighbour distance (rough input): {neighbour_nm:.2f} nm")
print(f"Impurity charge contrast (input): {charge:.1f} e")
print(f"Fermi wavenumber: {kF_nm:.3f} nm^-1")
print(f"Fermi energy: {fermi_energy/e:.3f} eV")
print(f"Thomas-Fermi wavenumber: {kappa*kF_nm:.3f} nm^-1")
print(f"Electron drift speed: {current/(density*e):.3f} m/s")
print(f"Born transport cross-section: {sigma_si*1e18:.5f} nm2")
print(f"Single wind force: {force_eV_nm:.4e} eV/nm")
print(f"Single wind force, converted: {single_force*1e15:.4f} fN")
for separation in (0, 0.05, 0.10, 0.15, 0.20, 0.26, 0.35, 0.50, 1.00):
    ratio = float(force_ratio(kF_nm*separation))
    print(f"R={separation:.2f} nm: F/F1={ratio:.4f} (dimensionless), "
          f"F={ratio*force_eV_nm:.4e} eV/nm")
print(f"Separation where F/F1=3: {a_three/kF_nm:.4f} nm")
print(f"First separation where F/F1=2: {a_cross/kF_nm:.4f} nm")
print(f"Guaranteed steady rise below: {x_min/(2*kF_nm):.4f} nm")
print(f"Lowest force ratio: {ratio_grid[minimum_index]:.4f} (dimensionless)")
print(f"Separation at lowest ratio: {a_grid[minimum_index]/kF_nm:.4f} nm")
print(f"Universal lower bound: {lower_bound:.4f} (dimensionless)")
print(f"Neighbour ratio, R parallel to drift: {parallel_ratio:.4f} (dimensionless)")
print(f"Neighbour ratio, R perpendicular: {perpendicular_ratio:.4f} (dimensionless)")
print(f"Transverse force/F1 at 45 degrees: {transverse_ratio:.4f} (dimensionless)")
print(f"Direct orientation-average check: {direct_average:.6f} (dimensionless)")
print(f"Contact-potential neighbour ratio: {2*(1+contact):.4f} (dimensionless)")
print(f"Weak-coupling merged ratio: {double_sigma/weak_sigma:.5f} (dimensionless)")
print(f"Phase-shift/Born single force: {sigma_wave/sigma_born:.4f} (dimensionless)")
print(f"Phase-shift merged/single force: {merged_wave_ratio:.4f} (dimensionless)")
print(f"Rescattering amplitude estimate at neighbour: {100*rescattering:.2f} percent")
print(f"Lindhard neighbour ratio: {lindhard_ratio:.4f} (dimensionless)")
print(f"Lindhard/Thomas-Fermi single force: "
      f"{lindhard_integral/transport_integral:.4f} (dimensionless)")
print(f"Thermal change of neighbour ratio: "
      f"{100*(thermal_ratio/neighbour_ratio-1):.5f} percent")
print(f"Thermal change of single force: "
      f"{100*(thermal_single/single_formula-1):.5f} percent")
print(f"Mean free path from resistivity: {mean_free_path_nm:.2f} nm")
print(f"Neighbour distance/mean free path: "
      f"{100*neighbour_nm/mean_free_path_nm:.3f} percent")
print(f"Direct force on charge contrast: {field_force_eV_nm:.4e} eV/nm")
print(f"Direct/single wind force magnitude: "
      f"{100*field_force_eV_nm/force_eV_nm:.2f} percent")
print("all assertions hold")
```

Output:

```
Electron density (rough input): 85 nm^-3
Temperature (rough input): 373 K
Resistivity (rough input): 2.2 uohm cm
Current density (input): 1.0 MA/cm2
Neighbour distance (rough input): 0.26 nm
Impurity charge contrast (input): 0.3 e
Fermi wavenumber: 13.602 nm^-1
Fermi energy: 7.049 eV
Thomas-Fermi wavenumber: 18.091 nm^-1
Electron drift speed: 0.734 m/s
Born transport cross-section: 0.00288 nm2
Single wind force: 1.6111e-06 eV/nm
Single wind force, converted: 0.2581 fN
R=0.00 nm: F/F1=4.0000 (dimensionless), F=6.4445e-06 eV/nm
R=0.05 nm: F/F1=3.6901 (dimensionless), F=5.9453e-06 eV/nm
R=0.10 nm: F/F1=2.9670 (dimensionless), F=4.7803e-06 eV/nm
R=0.15 nm: F/F1=2.2707 (dimensionless), F=3.6583e-06 eV/nm
R=0.20 nm: F/F1=1.9154 (dimensionless), F=3.0860e-06 eV/nm
R=0.26 nm: F/F1=1.9116 (dimensionless), F=3.0798e-06 eV/nm
R=0.35 nm: F/F1=2.0294 (dimensionless), F=3.2696e-06 eV/nm
R=0.50 nm: F/F1=1.9845 (dimensionless), F=3.1973e-06 eV/nm
R=1.00 nm: F/F1=2.0023 (dimensionless), F=3.2259e-06 eV/nm
Separation where F/F1=3: 0.0979 nm
First separation where F/F1=2: 0.1816 nm
Guaranteed steady rise below: 0.1652 nm
Lowest force ratio: 1.8743 (dimensionless)
Separation at lowest ratio: 0.2273 nm
Universal lower bound: 1.5655 (dimensionless)
Neighbour ratio, R parallel to drift: 1.5328 (dimensionless)
Neighbour ratio, R perpendicular: 2.1010 (dimensionless)
Transverse force/F1 at 45 degrees: -0.2841 (dimensionless)
Direct orientation-average check: 1.911590 (dimensionless)
Contact-potential neighbour ratio: 1.9177 (dimensionless)
Weak-coupling merged ratio: 4.00328 (dimensionless)
Phase-shift/Born single force: 1.3933 (dimensionless)
Phase-shift merged/single force: 5.1740 (dimensionless)
Rescattering amplitude estimate at neighbour: 8.44 percent
Lindhard neighbour ratio: 1.9085 (dimensionless)
Lindhard/Thomas-Fermi single force: 1.2119 (dimensionless)
Thermal change of neighbour ratio: 0.00086 percent
Thermal change of single force: -0.00131 percent
Mean free path from resistivity: 29.88 nm
Neighbour distance/mean free path: 0.870 percent
Direct force on charge contrast: 6.6000e-08 eV/nm
Direct/single wind force magnitude: 4.10 percent
all assertions hold
```
